# Static Lindhard response of a one-dimensional electron gas, with thermal rounding: a numerical check

```python
"""Static Lindhard response of a one-dimensional parabolic electron gas.

Result under test: Pi(q) = D_F * F(x, t), with x = q/(2 k_F), t = kT/E_F,
D_F = g m/(pi hbar^2 k_F).  At t = 0, F = ln|(1+x)/(1-x)|/(2x), divergent at
x = 1.  At t > 0 the divergence is rounded:
    2 x F = ln((x+sqrt(mu))^2/t) - L(y) + O(t^2),   y = (x^2-mu)/t,
    L(y) = ln(2 pi) + Re digamma(1/2 + i y/(2 pi)).
Reduced units: wave vectors in k_F, energies and mu in E_F.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import digamma, exp1, expit, k0, zeta


def occupation(k, mu, t):
    return expit((mu - k * k) / t)


def midpoint_grid(mu, t, x=0.0):
    """Midpoints on the half line; exponentially accurate for even integrands."""
    h = min(t, 1.0) / 12
    top = x + np.sqrt(max(mu, 0.0) + 45 * t)
    return (np.arange(int(top / h) + 1) + 0.5) * h, h


def filling(mu, t):
    k, h = midpoint_grid(mu, t)
    return h * occupation(k, mu, t).sum()


def chemical_potential(t):
    return brentq(lambda mu: filling(mu, t) - 1, -10 * t - 1, 2 + t, xtol=1e-13)


def response(x, mu, t):
    p, h = midpoint_grid(mu, t, x)
    difference = occupation(p - x, mu, t) - occupation(p + x, mu, t)
    return h * np.sum(difference / (2 * x * p))


def response_zero_t(x):
    with np.errstate(divide="ignore"):
        return np.log(np.abs(np.float64(1 + x) / np.float64(1 - x))) / (2 * x)


def log_average(y):
    return np.log(2 * np.pi) + digamma(0.5 + 1j * y / (2 * np.pi)).real


def rounded_formula(x, mu, t):
    return (np.log((x + np.sqrt(mu))**2 / t) - log_average((x * x - mu) / t)) / (2 * x)


# --- density response of a ring in a weak cosine potential, by diagonalization
dk, strength, t_ring = 0.02, 1e-4, 0.1
k_ring = dk * np.arange(-280, 281)
ring_error = 0.0
for shift in (50, 100, 150):
    off = np.full(len(k_ring) - shift, strength)
    hamiltonian = np.diag(k_ring**2) + np.diag(off, shift) + np.diag(off, -shift)
    energy, vec = np.linalg.eigh(hamiltonian)
    density = (vec * expit((1 - energy) / t_ring)) @ vec.T
    measured = -np.trace(density, offset=shift) * dk / strength
    ring_error = max(ring_error, abs(measured - response(shift * dk / 2, 1.0, t_ring)))
assert ring_error < 1e-5


# --- zero temperature: explicit sum over pairs with one full and one empty state
def pair_sum(x, h):
    q = 2 * x
    k = -1 - q + (np.arange(round((2 + q) / h)) + 0.5) * h
    full_k, full_kq = np.abs(k) < 1, np.abs(k + q) < 1
    use = full_k != full_kq
    sign = np.where(full_k[use], 1.0, -1.0)
    return h * np.sum(sign / ((k[use] + q)**2 - k[use]**2))


for x in (0.3, 0.9, 1.1, 2.0):
    assert abs(pair_sum(x, 1e-4) - response_zero_t(x)) < 1e-6
ring_growth = pair_sum(1.0, 1e-4) - pair_sum(1.0, 1e-3)
assert abs(ring_growth - 0.5 * np.log(10)) < 1e-4


# --- finite temperature as a thermal average of zero-temperature responses
def averaged_response(x, mu, t):
    def integrand(e):
        weight = 1 / (4 * t * np.cosh((e - mu) / (2 * t))**2)
        return weight * np.log(abs((np.sqrt(e) + x) / (np.sqrt(e) - x))) / (2 * x)
    edges = sorted([0.0, x * x, mu + 45 * t])
    return sum(quad(integrand, a, b, limit=400)[0] for a, b in zip(edges, edges[1:]))


for x, t in ((0.6, 0.1), (1.0, 0.1), (1.3, 0.6)):
    mu = chemical_potential(t)
    assert abs(averaged_response(x, mu, t) - response(x, mu, t)) < 1e-6


# --- closed form of the thermally averaged logarithm and its curvature
def log_average_quadrature(y):
    def integrand(u):
        return np.log(u) * sum(0.25 / np.cosh((y + s * u) / 2)**2 for s in (1, -1))
    return sum(quad(integrand, a, b, limit=400, epsabs=1e-12)[0]
               for a, b in ((0, 1), (1, 20), (20, 80)))


for y in (0.0, 0.7, 3.0, 12.0):
    assert abs(log_average_quadrature(y) - log_average(y)) < 1e-7
step = 0.05
curvature = (2 * log_average_quadrature(step) - 2 * log_average_quadrature(0.0)) / step**2
curvature_formula = 7 * zeta(3) / (2 * np.pi**2)
assert abs(curvature - curvature_formula) < 1e-3

# --- rounded formula over the whole peak: error must fall as t^2
xs = np.linspace(0.5, 1.5, 101)
errors = [max(abs(2 * x * (response(x, 1.0, t) - rounded_formula(x, 1.0, t)))
              for x in xs) for t in (0.05, 0.025)]
assert errors[0] < 1.1 * 0.05**2 and 3.8 < errors[0] / errors[1] < 4.3

# --- height at x^2 = mu, including its first correction
for t in (0.03, 0.05):
    leading = np.log(8 * np.exp(np.euler_gamma) / (np.pi * t))
    exact_bracket = 2 * response(1.0, 1.0, t)
    assert abs(exact_bracket - leading + np.pi**2 * t**2 / 16) < 4 * t**4
    assert abs(chemical_potential(t) - 1 - np.pi**2 * t**2 / 12) < 10 * t**4


# --- small-x coefficient and the temperature at which the maximum vanishes
def quadratic_coefficient(mu, t):
    k, h = midpoint_grid(mu, t)
    f = occupation(k, mu, t)
    return -4 / 3 * h * np.sum(f * (1 - f) * (1 - 2 * f)) / t**2


def compressibility(mu, t):
    k, h = midpoint_grid(mu, t)
    f = occupation(k, mu, t)
    return 2 * h * np.sum(f * (1 - f)) / t


for t in (0.4, 1.5):
    mu = chemical_potential(t)
    slope = (response(0.02, mu, t) - compressibility(mu, t)) / 0.02**2
    assert abs(slope - quadratic_coefficient(mu, t)) < 2e-3
    d_mu = 1e-4
    d_prime = (compressibility(mu + d_mu, t) - compressibility(mu - d_mu, t)) / (2 * d_mu)
    assert abs(-2 / 3 * d_prime - quadratic_coefficient(mu, t)) < 1e-5
t_vanish = brentq(lambda t: quadratic_coefficient(chemical_potential(t), t), 0.3, 3.0)


def find_maximum(t):
    """Position and height of a maximum at x > 0, or None if F only falls."""
    mu = chemical_potential(t)
    grid = np.arange(0.02, 2.0, 0.004)
    values = np.array([response(x, mu, t) for x in grid])
    i = int(values.argmax())
    if i == 0:
        assert np.all(np.diff(values) < 0)
        return None
    best = minimize_scalar(lambda x: -response(x, mu, t), method="bounded",
                           bounds=(grid[i - 1], grid[i + 1]), options={"xatol": 1e-8})
    return best.x, -best.fun


assert find_maximum(0.95 * t_vanish) is not None
assert find_maximum(1.05 * t_vanish) is None

# --- Lorentzian spread of mu with half width w (in kT) shifts the digamma argument
for w in (0.3, 2.0):
    spread = quad(lambda a: log_average(w * np.tan(a)) / np.pi,
                  -np.pi / 2, np.pi / 2, limit=400)[0]
    assert abs(spread - np.log(2 * np.pi) - digamma(0.5 + w / (2 * np.pi))) < 1e-5

# --- worked example: GaAs-like wire, rough typical parameters
mass_ratio, kappa, gap_ev = 0.067, 12.9, 1.42
density_nm, radius_nm, degeneracy = 0.1, 5.0, 2
mobility_cm2 = {4.2: 1e5, 77.0: 1e5, 300.0: 8e3}
mass = mass_ratio * const.m_e
h2_2m = const.hbar**2 / (2 * mass * const.e) * 1e18          # eV nm^2
coulomb = const.e / (4 * np.pi * const.epsilon_0 * kappa) * 1e9  # eV nm
k_boltz = const.k / const.e                                # eV/K
k_f = np.pi * density_nm / degeneracy
e_f = h2_2m * k_f**2
t_f = e_f / k_boltz
d_f = degeneracy / (2 * np.pi * h2_2m * k_f)                # 1/(eV nm)
hbar_v = 2 * e_f / k_f                                     # eV nm
spacing = 2 * h2_2m / radius_nm**2                          # eV


def wire_coulomb(q):
    s = (q * radius_nm)**2 / 2
    return coulomb * np.exp(s) * exp1(s)


q_test = 2 * k_f
direct = quad(lambda r: 2 * k0(q_test * r) * r / radius_nm**2
              * np.exp(-r * r / (2 * radius_nm**2)), 0, 12 * radius_nm)[0]
assert abs(coulomb * direct / wire_coulomb(q_test) - 1) < 1e-6


def upper_subband_share(t):
    w = spacing / e_f
    def total(mu):
        return sum((j + 1) * filling(mu - j * w, t) for j in range(16))
    mu = brentq(lambda m: total(m) - 1, -20 * t - 1, 2 + t)
    return 1 - filling(mu, t)


print(f"mass {mass_ratio} m_e; dielectric constant {kappa}; gap {gap_ev} eV")
print(f"line density {density_nm * 1e7:.2e} 1/cm; radius b {radius_nm} nm")
print(f"k_F {k_f:.4f} 1/nm; 2k_F {2 * k_f:.4f} 1/nm")
print(f"E_F {e_f * 1e3:.2f} meV; T_F {t_f:.1f} K; hbar v_F {hbar_v:.4f} eV nm")
print(f"D_F {d_f:.3f} 1/(eV nm); V(2k_F) {wire_coulomb(2 * k_f):.4f} eV nm")
print(f"subband spacing {spacing * 1e3:.1f} meV")
print(f"ring test, largest error in F {ring_error:.1e}")
print(f"ring sum at 2k_F, growth for tenfold length {ring_growth:.4f}")
print(f"curvature of L at y=0: {curvature_formula:.4f}")
print(f"peak-law factor 8 exp(gamma)/pi {8 * np.exp(np.euler_gamma) / np.pi:.4f}")
print(f"maximum vanishes at T/T_F {t_vanish:.4f}, here {t_vanish * t_f:.1f} K")

temperatures = tuple(mobility_cm2)
print("F = Pi/D_F at T = 0, 4.2, 77, 300 K:")
for x in (0.5, 0.9, 1.0, 1.1, 1.5):
    row = [response_zero_t(x)]
    row += [response(x, chemical_potential(T / t_f), T / t_f) for T in temperatures]
    print(f"  q/2k_F {x:.1f}: " + "  ".join(f"{v:.4f}" for v in row))

for T in temperatures:
    t = T / t_f
    mu = chemical_potential(t)
    f_edge = response(1.0, mu, t)
    pi_edge = d_f * f_edge
    peak = find_maximum(t)
    gamma = const.hbar / (2 * mass * mobility_cm2[T] * 1e-4)  # eV
    exchange = wire_coulomb(np.sqrt(5) * k_f) / 2
    print(f"T {T:.1f} K: T/T_F {t:.4f}; kT {T * k_boltz * 1e3:.3f} meV; mu/E_F {mu:.4f}")
    print(f"  Pi(2k_F) {pi_edge:.3f} 1/(eV nm); rounded formula F {rounded_formula(1.0, mu, t):.4f}")
    if peak is None:
        print("  no maximum at finite q")
    else:
        print(f"  maximum at q/2k_F {peak[0]:.4f}, F {peak[1]:.4f}")
    print(f"  width 2kT/(hbar v_F) {2 * T * k_boltz / hbar_v:.5f} 1/nm")
    print(f"  dielectric factor at 2k_F {1 + wire_coulomb(2 * k_f) * pi_edge:.3f}")
    print(f"  upper-subband share {100 * upper_subband_share(t):.3g} %")
    print(f"  mobility {mobility_cm2[T]:.0f} cm2/Vs; hbar/(2 tau) {gamma * 1e3:.3f} meV")
    print(f"  Hubbard local-field factor on Pi(2k_F), not a reliable exchange estimate: {1 / (1 - exchange * pi_edge):.3f}")
    if T == temperatures[0]:
        w = gamma / (T * k_boltz)
        drop = (digamma(0.5 + w / (2 * np.pi)) - digamma(0.5)) / (2 * f_edge)
        print(f"  collision spread, if the lifetime equals the transport time, lowers Pi(2k_F) by {100 * drop:.1f} %")
        print(f"  mean free path {hbar_v / (2 * gamma):.0f} nm; "
              f"inverse width {hbar_v / (2 * T * k_boltz):.0f} nm")

alpha = (1 - mass_ratio)**2 / gap_ev
mass_rise = 2 * alpha * (spacing / 2 + e_f)
print(f"nonparabolicity {alpha:.2f} 1/eV; mass rise about {100 * mass_rise:.1f} %")
print("done: every assertion held")
```

Printed output:

```
mass 0.067 m_e; dielectric constant 12.9; gap 1.42 eV
line density 1.00e+06 1/cm; radius b 5.0 nm
k_F 0.1571 1/nm; 2k_F 0.3142 1/nm
E_F 14.03 meV; T_F 162.8 K; hbar v_F 0.1786 eV nm
D_F 3.564 1/(eV nm); V(2k_F) 0.0576 eV nm
subband spacing 45.5 meV
ring test, largest error in F 5.4e-08
ring sum at 2k_F, growth for tenfold length 1.1513
curvature of L at y=0: 0.4263
peak-law factor 8 exp(gamma)/pi 4.5355
maximum vanishes at T/T_F 1.1004, here 179.2 K
F = Pi/D_F at T = 0, 4.2, 77, 300 K:
  q/2k_F 0.5: 1.0986  1.0996  1.0656  0.5541
  q/2k_F 0.9: 1.6358  1.6540  1.1225  0.5314
  q/2k_F 1.0: inf  2.5846  1.1049  0.5222
  q/2k_F 1.1: 1.3839  1.3981  1.0581  0.5112
  q/2k_F 1.5: 0.5365  0.5368  0.6419  0.4470
T 4.2 K: T/T_F 0.0258; kT 0.362 meV; mu/E_F 1.0005
  Pi(2k_F) 9.210 1/(eV nm); rounded formula F 2.5848
  maximum at q/2k_F 0.9986, F 2.5858
  width 2kT/(hbar v_F) 0.00405 1/nm
  dielectric factor at 2k_F 1.530
  upper-subband share 0 %
  mobility 100000 cm2/Vs; hbar/(2 tau) 0.086 meV
  Hubbard local-field factor on Pi(2k_F), not a reliable exchange estimate: 1.292
  collision spread, if the lifetime equals the transport time, lowers Pi(2k_F) by 3.4 %
  mean free path 1034 nm; inverse width 247 nm
T 77.0 K: T/T_F 0.4729; kT 6.635 meV; mu/E_F 1.1515
  Pi(2k_F) 3.937 1/(eV nm); rounded formula F 1.1554
  maximum at q/2k_F 0.8696, F 1.1234
  width 2kT/(hbar v_F) 0.07428 1/nm
  dielectric factor at 2k_F 1.227
  upper-subband share 1.37 %
  mobility 100000 cm2/Vs; hbar/(2 tau) 0.086 meV
  Hubbard local-field factor on Pi(2k_F), not a reliable exchange estimate: 1.107
T 300.0 K: T/T_F 1.8425; kT 25.852 meV; mu/E_F 1.0224
  Pi(2k_F) 1.861 1/(eV nm); rounded formula F 0.4560
  no maximum at finite q
  width 2kT/(hbar v_F) 0.28942 1/nm
  dielectric factor at 2k_F 1.107
  upper-subband share 39.2 %
  mobility 8000 cm2/Vs; hbar/(2 tau) 1.080 meV
  Hubbard local-field factor on Pi(2k_F), not a reliable exchange estimate: 1.048
nonparabolicity 0.61 1/eV; mass rise about 4.5 %
done: every assertion held
```
